# Why Born charges exceed ionic charges: distance-dependent hopping in a titanate lattice

The Born effective charge of Ti in cubic BaTiO3 is about +7, although the ion can give up no more than four valence electrons. The model below shows how such an excess can arise without charge sitting on the ion: charge flows past the ion when the ion moves, if the hopping between O 2p and Ti 3d orbitals depends steeply on distance. In Harrison's bond-orbital picture, to leading order in hopping divided by level separation,

\[
Z^*_{\rm Ti}=4-6T+4nT,\qquad T=\frac{2(t_\sigma^2+2t_\pi^2)}{E^2}. \tag{1}
\]

Here \(T\) is the number of electrons that each Ti–O bond returns from O to Ti, \(E\) is the d level minus the p level, and the hoppings \(t_\sigma,t_\pi\) vary with bond length as \(d^{-n}\), with \(n=4\) chosen for the examples. Covalency lowers the static charge to \(4-6T\), and the same covalency adds \(4nT\) to the dynamic charge. For \(n=4\) the net effect is \(+10T\), so equation (1) reaches +7 at \(T=0.3\). That coupling lies beyond the accuracy of the leading order: in the full lattice treated below, +7 needs stronger hopping and consists of 2.60 static and 4.40 transferred charge.

## What is being computed

The Born charge is the polarization produced by a uniform displacement \(\mathbf u\) of one sublattice at zero macroscopic electric field,

\[
Z^*_{\alpha\beta}=\Omega\,\frac{\partial P_\alpha}{\partial u_\beta},
\]

with \(\Omega\) the cell volume and charges in units of \(e\). Density functional perturbation theory computes this derivative from the self-consistent electronic response. The model below keeps one part of that response, the change of hopping.

Each Ti of a cubic lattice has six O neighbours at distance \(d\), and each O lies midway between two Ti, so the lattice constant is \(2d\). The basis is three p orbitals on each O and five d orbitals on each Ti, taken as orthogonal. The nine p bands hold 18 electrons per cell. Without hopping the ions are Ti\(^{4+}\) and O\(^{2-}\), and the remaining cation is an inert +2 charge. Electrons hop only between neighbouring O and Ti, and the position operator is diagonal: an electron in an orbital counts as sitting at its nucleus. Hartree atomic units are used.

## The charge carried by one bond

First-order perturbation theory gives an O p orbital an amplitude \(-t/E\) on a neighbouring d orbital. With two electrons per orbital, \(2t^2/E^2\) electrons sit on Ti. For a bond along \(z\), the nonzero hoppings are \(t_\sigma\) between \(p_z\) and \(d_{3z^2-r^2}\), and \(t_\pi\) for the pairs \(p_x,d_{xz}\) and \(p_y,d_{yz}\). Summing the squares gives \(T\) of equation (1). This sum does not change when the bond turns, since a rotation merely mixes the p orbitals among themselves and the d orbitals among themselves. \(T\) therefore depends on bond length alone:

\[
T(r)\propto r^{-2n},\qquad r\frac{dT}{dr}=-2nT .
\]

Let \(\mathbf r\) point from O to Ti. Moving \(T\) electrons from O to Ti creates the dipole \(-T(r)\,\mathbf r\). To order \(t^2\) these dipoles add. The tails of one O orbital on different Ti ions contribute separately, and its admixture of other O orbitals has amplitude of order \(t^2\), hence weight of order \(t^4\).

Now move Ti by \(\mathbf u\), so that every \(\mathbf r\) changes by \(\mathbf u\). The product rule gives

\[
\frac{\partial}{\partial u_\beta}\bigl[-T(r)\,r_\alpha\bigr]
=-T\delta_{\alpha\beta}-r\frac{dT}{dr}\,\hat r_\alpha\hat r_\beta
=-T\delta_{\alpha\beta}+2nT\,\hat r_\alpha\hat r_\beta .
\]

Over the six bonds, \(\sum\delta_{\alpha\beta}=6\delta_{\alpha\beta}\) and \(\sum\hat r_\alpha\hat r_\beta=2\delta_{\alpha\beta}\), because two bonds lie along each axis. Adding the core charge 4 gives equation (1).

The size of the second term has a simple origin. Let Ti move by \(u\) towards the O on its right. The right bond shortens and gains \(2nTu/d\) electrons on Ti; these travel left, from O to Ti, over a distance \(d\). The left bond lengthens and loses the same number; these also travel left, from Ti to O, over a distance \(d\). Electrons moving left make a dipole pointing right, along the displacement:

\[
2\times\frac{2nTu}{d}\times d=4nTu .
\]

The transferred charge is small, of order \(u/d\), but it travels \(d\) instead of \(u\). The two factors cancel and leave a contribution of order one to \(Z^*\).

Two limits show what is needed. Without hopping \(T=0\), and the charge is the nominal +4. With hopping that ignores distance, \(n=0\), it is the static charge \(4-6T\), below nominal. To leading order the Born charge exceeds +4 only if \(n>3/2\), so covalency by itself does not produce the anomaly.

## No ion changes its charge to first order

The two transfers cancel on Ti. On each O they cancel too, since a uniform Ti displacement brings one of its neighbours closer and takes the other away. Symmetry makes this general within the model. Inversion about an undisplaced Ti site turns the displacement \(u\) into \(-u\) and maps every sublattice onto itself. Each site population is therefore even in \(u\) and has no linear term. This holds for displacements from the centrosymmetric structure. About an off-centre Ti position, as in the ferroelectric phases, the populations do change linearly: in the full lattice of the example below, with Ti 0.25 bohr off centre, Ti gains about 0.35 electrons per bohr of further displacement.

The anomalous charge is thus a current through the chain of bonds, and no list of ionic charges, defined at each \(u\) by any rule that respects this symmetry, reveals it through their first-order changes. The same symmetry makes the electrostatic potential at each site even in \(u\), so keeping the levels fixed is justified to first order.

## Beyond weak coupling: a single bond

At \(T=0.3\) the hopping is not very small compared with \(E\). A single σ bond shows what happens then. Put \(V_2=t_\sigma\), \(V_3=E/2\) and \(R=\sqrt{V_2^2+V_3^2}\). Measured from the mean level, the Hamiltonian has diagonal elements \(-V_3\) (O) and \(+V_3\) (Ti), off-diagonal element \(V_2\), and lower energy \(-R\). The derivative of this energy with respect to \(V_3\) is the Ti weight minus the O weight:

\[
w_{\rm Ti}-w_{\rm O}=-\frac{V_3}{R}=-\alpha_p .
\]

Here \(\alpha_p\) is Harrison's polarity. Since the weights add to one, two electrons place \(1-\alpha_p\) on Ti. From \(d\alpha_p/d\ln V_2=-V_3V_2^2/R^3=-\alpha_p(1-\alpha_p^2)\) and \(d\ln V_2/d\ln r=-n\), the slope of the bond dipole is

\[
\frac{d}{dr}\bigl[-(1-\alpha_p)r\bigr]=-(1-\alpha_p)+n\alpha_p(1-\alpha_p^2).
\]

For \(V_2\ll V_3\), \(1-\alpha_p\to V_2^2/2V_3^2=2t_\sigma^2/E^2\) and \(1-\alpha_p^2\to 4t_\sigma^2/E^2\), which recovers the leading-order terms.

Take the round parameters \(E=0.20\) and \(t_\sigma=0.08\) hartree with \(n=4\). Then \(\alpha_p=0.10/\sqrt{0.08^2+0.10^2}=0.781\), and the slope is \(-0.219+4(0.781)(0.390)=1.00\). The leading-order value is \((2n-1)\,2t_\sigma^2/E^2=7\times0.32=2.24\). At this coupling the expansion is poor. Nor can isolated bonds simply be added up, because the orbitals are shared: each O p orbital serves two bonds, and each Ti d orbital serves four or six.

## Beyond weak coupling: the lattice

Let \(X\) be the electron position along \(x\), the direction of displacement. When Ti moves by \(u\), \(X=X_0+uN_{\rm Ti}\), where \(X_0\) uses the undisplaced sites and \(N_{\rm Ti}\) counts electrons on Ti. Differentiating the dipole at \(u=0\) gives

\[
Z^*_{\rm Ti}=q_{\rm Ti}+Q,\qquad q_{\rm Ti}=4-n_{\rm Ti},\qquad Q=-\frac{d\langle X_0\rangle}{du}. \tag{2}
\]

The first part is the static charge, carried rigidly. The second exists because the hopping changes.

To find \(Q\), write the Bloch Hamiltonian as \(H(k)=e^{-ikX_0}He^{ikX_0}\). Its derivative is \(V=\partial H/\partial k_x=-i[X_0,H]\), so between an occupied state \(v\) and an empty state \(c\)

\[
\langle v|X_0|c\rangle=\frac{i\,V_{vc}}{E_c-E_v}.
\]

With \(F=\partial H/\partial u\), first-order perturbation theory changes \(\langle X_0\rangle\) by \(2\,{\rm Re}\,[\langle v|X_0|c\rangle F_{cv}]/(E_v-E_c)\) for each pair; mixing among occupied states cancels. Including two spins and averaging over \(\mathbf k\),

\[
Q=-4\Bigl\langle\sum_{vc}\frac{{\rm Im}\,(V_{vc}F_{cv})}{(E_c-E_v)^2}\Bigr\rangle_{\mathbf k}. \tag{3}
\]

The geometry simplifies \(F\). Let \(t\) be the real \(3\times5\) hopping matrix from the O at \(+d\) on the \(x\) axis to Ti. For the O at \(-d\) it is \(-t\), because p orbitals are odd under inversion and d orbitals even. The p–d block for this oxygen and its \(k_x\) derivative are

\[
M_x=t\,(e^{-ik_xd}-e^{ik_xd})=-2it\sin k_xd,\qquad
\frac{\partial M_x}{\partial k_x}=-2i\,d\,t\cos k_xd .
\]

Moving Ti by \(u\) multiplies the two hoppings by \(1+nu/d\) and \(1-nu/d\), so

\[
\frac{\partial M_x}{\partial u}=\frac nd\,t\,(e^{-ik_xd}+e^{ik_xd})
=\frac{2n}{d}\,t\cos k_xd=\frac{in}{d^2}\,\frac{\partial M_x}{\partial k_x}. \tag{4}
\]

The bonds along \(y\) and \(z\) keep their length to first order but rotate. Hopping is an odd function of the bond vector, so its derivative is even and equal for the two opposite bonds. Rotation thus adds a term proportional to \(\cos k_yd\) or \(\cos k_zd\).

This term contributes nothing to \(Q\) at any coupling strength. The unperturbed \(H\) contains the wavevector only through \(\sin k_id\). Replacing \(k_x\) by \(\pi/d-k_x\), which again covers the Brillouin zone, leaves \(H\) and the rotation term unchanged but reverses \(\cos k_xd\), and hence \(V\). The contributions of the two points cancel. Only stretching remains, and by equation (4) \(Q\) is strictly proportional to \(n\) in this model.

The oxygen charges follow. Moving an O along its Ti–O–Ti line changes the same bonds with the opposite sign, so its charge is \(q_{\rm O}-Q\). Moving it across the line only rotates its bonds, so its charge is \(q_{\rm O}\). Neutrality, \(q_{\rm Ti}+3q_{\rm O}+2=0\), then makes the Born charges sum to zero:

\[
(q_{\rm Ti}+Q)+(q_{\rm O}-Q)+2q_{\rm O}+2=0 .
\]

## Why the leading formula overshoots the transfer

Let \(M\) be the full \(9\times5\) p–d block, and \(p,d\) the two parts of an eigenvector with energy \(\varepsilon\), measured from the p level. The eigenvalue equations \(Md=\varepsilon p\) and \(M^\dagger p=(\varepsilon-E)d\) combine into \(MM^\dagger p=\varepsilon(\varepsilon-E)p\). As \(MM^\dagger\) has no negative eigenvalue, \(\varepsilon\le0\) or \(\varepsilon\ge E\); a state with \(p=0\) has \(\varepsilon=E\). Every denominator in equation (3) is therefore at least \(E^2\).

By equation (4) the stretching part of \(F\) is \(i(n/d^2)\tau V\), where \(\tau\) is \(+1\) on p and \(-1\) on d orbitals. Hence

\[
Q=-\frac{4n}{d^2}\Bigl\langle\sum_{vc}\frac{{\rm Re}\,[V_{vc}(\tau V)_{cv}]}{(E_c-E_v)^2}\Bigr\rangle_{\mathbf k}
\le\frac{4n}{d^2E^2}\Bigl\langle\Bigl\|\frac{\partial M_x}{\partial k_x}\Bigr\|^2\Bigr\rangle_{\mathbf k},
\]

where \(\|\cdot\|^2\) is the sum of squared matrix elements. The inequality uses \(-{\rm Re}(ab)\le\frac12(|a|^2+|b|^2)\). It also uses that the occupied–empty elements of \(V\), and likewise of \(\tau V\), appear twice in a total squared norm of \(2\|\partial M_x/\partial k_x\|^2\). Since \(\cos^2k_xd\) averages to \(1/2\), the last average is \(2d^2(t_\sigma^2+2t_\pi^2)\), and the right-hand side equals \(4nT\). The leading formula is thus an upper bound on the transfer.

It also exaggerates the loss of static charge. The singular values \(s\) of \(M\) split the Hamiltonian into independent two-level pairs, each placing \(1-E/\sqrt{E^2+4s^2}\le2s^2/E^2\) electrons on Ti. Averaged over \(\mathbf k\), the sum of these upper limits is \(6T\). The two errors act in opposite directions on \(Z^*\).

## Numbers

Take \(d=3.8\) bohr, \(E=0.20\) hartree, \(t_\sigma=0.08\) hartree, \(t_\pi=-t_\sigma/2\) and \(n=4\). These are model parameters, not a fit to BaTiO3. Then

\[
T=\frac{2(0.0064+2\times0.0016)}{0.04}=0.48,\qquad
Z^*_{\rm Ti}=4-2.88+7.68=8.80
\]

to leading order. For the full lattice, the \(14\times14\) Hamiltonian is diagonalized on a \(10\times10\times10\) mesh of wavevectors and equations (2) and (3) are summed:

\[
q_{\rm Ti}=2.63,\qquad Q=4.31,\qquad Z^*_{\rm Ti}=6.93 .
\]

More than half of the Born charge is transfer. The oxygen charges are \(-5.85\) along the Ti–O–Ti line and \(-1.54\) across it. They differ by \(Q\), so in this model the strong anisotropy of oxygen and the large charge of Ti are one effect. The charge across the line is the static \(q_{\rm O}=-(q_{\rm Ti}+2)/3\), which cannot fall below \(-2\); first-principles values for cubic BaTiO3 lie slightly below \(-2\), with a Ba charge well above +2, and the model does not capture either.

Changing the exponent alone gives \(Z^*_{\rm Ti}=2.63\), 4.78, 6.39 and 6.93 for \(n=0\), 2, 3.5 and 4. The growth is linear, as derived. At this coupling the charge passes +4 at \(n=(4-2.63)/(4.31/4)\approx1.3\), somewhat below the weak-coupling threshold of 3/2.

Changing the hopping at \(n=4\) gives:

| \(t_\sigma\) (hartree) | \(q_{\rm Ti}\) | \(Q\) | \(Z^*_{\rm Ti}\) | equation (1) |
|---|---|---|---|---|
| 0.02 | 3.83 | 0.45 | 4.28 | 4.30 |
| 0.04 | 3.46 | 1.55 | 5.00 | 5.20 |
| 0.06 | 3.03 | 2.90 | 5.93 | 6.70 |
| 0.08 | 2.63 | 4.31 | 6.93 | 8.80 |
| 0.10 | 2.27 | 5.65 | 7.93 | 11.50 |

The static and Born charges move apart as covalency grows. Equation (1) identifies the mechanism and is accurate for weak hopping, but at realistic Born charges it is an estimate.

A charge of exactly +7 requires \(10T=3\) in equation (1). With \(T=3t_\sigma^2/E^2\) this means \(t_\sigma/E=\sqrt{0.1}=0.316\), or \(t_\sigma=0.063\) hartree. Solving the full lattice numerically for the same charge gives \(t_\sigma=0.081\) hartree (2.2 eV), or \(t_\sigma/E=0.41\). The charge then consists of 2.60 static and 4.40 transferred.

A displacement of 0.1 bohr shows the difference between current and accumulation. In the full lattice the transfer produces, to first order in the displacement, a dipole \(Qu\) of 0.43 e bohr per cell, while the population of Ti changes by only 0.007 electrons, a second-order effect.

## What the explanation leaves out

The model shows that a charge near +7 needs no unusual ionic state, only moderate p–d mixing and hopping that falls steeply with distance. It does not predict the value for BaTiO3. O–O hopping, orbital overlap, crystal-field splittings and the dipoles that form within one atom are absent. Adding O–O hopping or a crystal-field splitting to the lattice changes the number; the effect of the other two is not computed here. O–O hopping also removes the cancellation of the rotation term: \(Q\) then no longer vanishes at \(n=0\), and the two oxygen charges no longer differ by exactly \(Q\). The power law is needed only near the equilibrium distance: for another law, common to both hoppings, \(n\) is replaced by \(-d\ln|t|/d\ln r\) at \(r=d\).

The argument also needs empty cation orbitals that couple to the filled oxygen shell. If this coupling is weak compared with the level separation, \(T\) is small and the Born charge stays near its nominal value. If the gap closes, the sum over occupied and empty states in equation (3) no longer describes an insulator, and the static Born charge used here loses its meaning.
